# Half Filling of a Spin-Degenerate Electron Trap in an Oxide

## Problem

A defect in an oxide is either empty or holds one electron, whose spin may be up or down. The empty trap has energy 0. The filled trap has energy $E_t$ for either spin. The trap exchanges electrons with a large reservoir of temperature $T$ and Fermi level $E_F$.

**(a)** Find the mean number of electrons $f$ on the trap in equilibrium.

**(b)** Show that the trap is half filled, $f=\tfrac12$, when the Fermi level lies $kT\ln 2$ below the trap level. What is the filling at $E_F=E_t$?

**(c)** Obtain the same condition by balancing the rates of capture and emission.

**(d)** How does the condition change if a second electron may enter at an extra energy $U$, if a magnetic field splits the spin states, or if many traps have a symmetric spread of levels?

**(e)** A trap in SiO$_2$, neutral when empty, lies $x=1.0$ nm from a negatively biased metal gate. Far from the electrodes its level would be $D=2.8$ eV below the oxide conduction band. The metal–oxide barrier is $\Phi=3.2$ eV, the relative permittivity is $\varepsilon=3.9$, the oxide is $d=12$ nm thick and $T=300$ K. At which applied field is the trap half filled, and how far is this from the field at which $E_t=E_F$? Judge the neglected effects.

## Solution

### (a) The filling

$E_t$ is the energy difference between the filled and the empty trap, each with its surroundings relaxed. We assume that the filled trap has no other low-lying states and, for now, that the vibrations of the surroundings have the same frequencies in both charge states.

Let trap and reservoir together have energy $E_0$ and electron number $N_0$. When the trap is in one particular state of energy $E$ and electron number $N$, the reservoir has what remains. Its entropy $S$ obeys $\partial S/\partial E=1/T$ and $\partial S/\partial N=-E_F/T$, since the Fermi level is the chemical potential of the electrons. For a large reservoir the first-order expansion suffices:

$$
S(E_0-E,\,N_0-N)=S(E_0,N_0)-\frac{E}{T}+\frac{E_FN}{T}.
$$

The probability of the trap state is proportional to the number of reservoir states, $e^{S/k}$, and therefore to

$$
e^{-(E-E_FN)/kT}.
$$

The empty state has weight 1. Each of the two filled states has weight

$$
z=e^{-(E_t-E_F)/kT}.
$$

The sum of the weights is $Z=1+2z$. The probabilities of an empty and a filled trap are thus

$$
P_0=\frac{1}{1+2z},\qquad P_1=\frac{2z}{1+2z}.
$$

As the trap holds at most one electron, $f=0\cdot P_0+1\cdot P_1=P_1$. Dividing numerator and denominator by $2z$ gives

$$
f=\frac{1}{1+\frac{1}{2z}}
=\frac{1}{1+\tfrac12\,e^{(E_t-E_F)/kT}} .
$$

The factor $\tfrac12$ is the number of empty states divided by the number of filled states.

### (b) Half filling

Setting $f=\tfrac12$ requires the denominator to be 2:

$$
\tfrac12\,e^{(E_t-E_F)/kT}=1
\quad\Longrightarrow\quad
e^{(E_t-E_F)/kT}=2 .
$$

Taking the logarithm,

$$
E_t-E_F=kT\ln2,\qquad\text{or}\qquad E_F=E_t-kT\ln2 .
$$

This is the required result. At $E_F=E_t$ we have $z=1$ and $f=2/3$: the three states are then equally likely, and two of them are filled.

The shift is an entropy effect. The free choice of spin gives the filled trap an entropy $k\ln2$, so its free energy is $E_t-kT\ln2$, and half filling occurs when $E_F$ equals this free energy. As $T\to0$ the shift vanishes, and the filling becomes a step at $E_F=E_t$.

Here "half filled" means half an electron on average. It does not mean one electron in two available spin orbitals.

### (c) The balance of rates

Consider elastic tunnelling. Let $f_R=1/[1+e^{(E_t-E_F)/kT}]$ be the occupation of a reservoir state at energy $E_t$, and let $\Gamma$ be the tunnelling rate for one spin. An empty trap can capture an electron of either spin, so its total capture rate is $2\Gamma f_R$. A filled trap has one electron to lose, which needs an empty reservoir state of the same spin. Its emission rate is $\Gamma(1-f_R)$. In the steady state

$$
2\Gamma f_RP_0=\Gamma(1-f_R)P_1 .
$$

For $P_0=P_1$ this becomes $2f_R=1-f_R$, so $f_R=\tfrac13$. Then $1+e^{(E_t-E_F)/kT}=3$, which again gives $E_t-E_F=kT\ln2$. The reservoir states at the trap level must be only one-third full, because capture has two channels and emission has one.

The mean times spent empty and filled are the inverse rates. Their ratio is

$$
\frac{\tau_{\rm empty}}{\tau_{\rm filled}}
=\frac{1-f_R}{2f_R}
=\tfrac12\,e^{(E_t-E_F)/kT},
$$

where $(1-f_R)/f_R=e^{(E_t-E_F)/kT}$ was used. If the surroundings rearrange during the transfer, the individual rates change. In equilibrium their ratio does not, since it must still reproduce $P_0/P_1$.

### (d) Three changes of the model

**A second electron.** Let the doubly filled trap have energy $2E_t+U$, and define $w=e^{-U/kT}$. Its weight is $z^2w$, so the mean number is

$$
\langle N\rangle=\frac{2z+2z^2w}{1+2z+z^2w}.
$$

Setting this to $\tfrac12$ and multiplying by twice the denominator gives

$$
4z+4z^2w=1+2z+z^2w
\quad\Longrightarrow\quad
3wz^2+2z-1=0 .
$$

For $U\gg kT$, $w\to0$ and $z=\tfrac12$, as before. For $U=0$, $w=1$ and the equation factorizes as $(3z-1)(z+1)=0$. The positive root $z=\tfrac13$ gives $E_t-E_F=kT\ln3$: each independent spin orbital is then one-quarter full.

At 300 K the gap $E_t-E_F$ at mean number $\tfrac12$ is 18.3 meV for $U=0.1$ eV, close to $kT\ln2=17.9$ meV. It is 28.4 meV for $U=0$ and 66.4 meV for $U=-0.1$ eV. A negative $U$ can arise when relaxation of the surroundings favours a pair by more than the electrons' repulsion costs. The result of part (b) then fails.

**A magnetic field.** If the spin energies are $E_t-b$ and $E_t+b$, the two filled weights add to

$$
z\left(e^{b/kT}+e^{-b/kT}\right)=2z\cosh(b/kT).
$$

Half filling requires this to equal 1, hence

$$
E_t-E_F=kT\ln2+kT\ln\cosh(b/kT).
$$

For a spin $g$-factor of 2, a field of 1 T at 300 K adds $6.5\times10^{-5}$ meV, which is negligible.

**A spread of levels.** Write $u=(E_t-E_F)/kT-\ln2$. Then $f=1/(1+e^u)$, and

$$
f(u)+f(-u)=\frac{1}{1+e^u}+\frac{e^u}{e^u+1}=1 .
$$

If the levels are spread symmetrically about a mean $\bar E_t$, and $E_F=\bar E_t-kT\ln2$, traps with opposite $u$ occur equally often and each pair has average filling $\tfrac12$. The midpoint is therefore unchanged, although the transition becomes broader. This needs double filling to be excluded, that is, $U$ large compared with the spread as well as with $kT$. For a Gaussian spread of standard deviation 0.1 eV at 300 K, the gap $\bar E_t-E_F$ at mean number $\tfrac12$ is 18.3 meV for $U=0.3$ eV but 39 meV for $U=0.1$ eV, because the lowest traps take two electrons.

### (e) The trap near a metal gate

Let $e>0$ be the elementary charge and $F$ the magnitude of the applied field. The gate is negative, so an electron's energy falls by $eFx$ between the metal and the trap. Distance is measured from the effective electrical surface of the metal.

The trapped electron is also attracted by its image, at distance $2x$. In Gaussian units the attractive force is $e^2/[\varepsilon(2x)^2]$. The energy relative to a distant electron is

$$
-\int_x^\infty\frac{e^2}{4\varepsilon s^2}\,ds=-\frac{e^2}{4\varepsilon x}.
$$

The static permittivity is used because $E_t$ refers to relaxed surroundings. With the barrier and trap depth included,

$$
E_t-E_F=\Phi-D-\frac{e^2}{4\varepsilon x}-eFx .
$$

Setting this equal to $kT\ln2$ gives

$$
F_{\rm half}=\frac{1}{ex}\left(\Phi-D-\frac{e^2}{4\varepsilon x}-kT\ln2\right).
$$

With $e^2=1.440$ eV nm, the image term is $1.440/(4\times3.9\times1.0)=0.0923$ eV. At zero field the trap level is therefore

$$
3.2-2.8-0.0923=0.3077\ \text{eV}
$$

above the Fermi level. The levels coincide at 0.3077 V/nm, or 3.08 MV/cm. The spin term is $25.85\ \text{meV}\times0.6931=17.9$ meV, so

$$
F_{\rm half}=\frac{0.3077-0.0179}{1.0}\ \frac{\text{V}}{\text{nm}}
=0.290\ \frac{\text{V}}{\text{nm}}=2.90\ \text{MV/cm}.
$$

Half filling comes 0.18 MV/cm before the levels coincide. The sign depends on the spin count of part (a). A neutral defect that already carries an unpaired spin, such as a dangling bond, has two states before capture and one after. Its weights are 2 and $z$, so half filling needs $z=2$, or $E_t-E_F=-kT\ln2$, and the field would be 3.26 MV/cm. For the trap of part (a), with double filling excluded, the filling is 0.126 at 0.5 MV/cm below $F_{\rm half}$ and 0.874 at 0.5 MV/cm above it. With a far-field $U$ of 0.3 eV the upper value rises to 0.89, because some traps then take a second electron.

**Is the trap in equilibrium with the gate?** At half filling, the tunnelling probability between metal and trap is about $e^{-11.6}$, for a tunnelling mass of 0.42 electron masses and without rounding of the barrier by the image force. A rough attempt time of $10^{-13}$ s then gives an elastic time near $10^{-8}$ s. The corresponding level broadening, $6\times10^{-5}$ meV, is far below $kT$. If rearrangement of the surroundings requires a further 0.5 eV, again a rough value, the time grows by $e^{0.5\,\text{eV}/kT}$ to about 3 s. This factor is classical, and the time is uncertain by orders of magnitude. For one displaced vibration with the same barrier (reorganization energy 2 eV), summed over the electron states of the metal, the time is about 10 s in the classical limit, 2 s for a quantum of 50 meV and 0.01 s for a quantum of 130 meV, because the nuclei tunnel. The equilibrium formula applies once the field has been held for much longer than the actual exchange time. Escape into the oxide conduction band has the much larger exponent 75.1, so in this estimate the gate is the trap's effective reservoir.

**Comparison with real oxides.** The barrier is roughly that of aluminium on SiO$_2$, and the permittivity is typical of thermal oxide. The trap depth is a round value: real traps vary widely. The half-filling field is 0.29 of a rough breakdown field of 10 MV/cm. Several simplifications matter to different degrees:

- **Position.** Moving the trap to 1.1 nm, with the other parameters fixed, lowers $F_{\rm half}$ to 2.71 MV/cm. This change is as large as the spin shift, so the absolute field alone cannot reveal the spin factor unless position and depth are known accurately.
- **Other charges.** A sheet of $10^{11}$ traps per cm$^2$ at the same depth, half filled and treated as uniform charge, raises the level by 2.1 meV. This is only the average over positions. The density corresponds to a spacing of about 30 nm, and for random placement the nearest neighbour is on average 16 nm away. The electrodes screen the interaction at such distances, so the average comes from rare close pairs. With the far electrode treated as a metal, about 88% of it is due to filled neighbours within 5 nm, which only 4% of the traps have. For randomly placed traps, with the far electrode treated as a metal, the median shift is about 0.02 meV. Because close pairs avoid being filled together, the half-filling point of the ensemble moves by only about 0.9 meV. With screening by the gate alone these values become about 0.2 meV and 1 meV. The image in the far electrode, treated as a metal, lowers it by 0.13 meV.
- **Vibrations.** A vibration of quantum $q$ multiplies the weight of its charge state by $1/(1-e^{-q/kT})$, if the zero-point energy is counted in $E_t$. If one vibration softens from $q_0=50$ meV to $q_1=45$ meV on filling, the half-filling gap therefore grows by $kT\ln[(1-e^{-q_0/kT})/(1-e^{-q_1/kT})]=0.95$ meV. About 19 such modes would together match the spin term.
- **Pairing.** With $U=-0.1$ eV at the trap's position, image attraction included, the half-filling field falls by a further 0.48 MV/cm, because the gap is 48 meV larger. The gate itself lowers $U$. The image energy grows as the square of the charge, so a pair gains $4\times0.0923$ eV instead of $2\times0.0923$ eV, and $U$ drops by $e^2/(2\varepsilon x)=0.185$ eV. A trap with $U=+0.1$ eV far from the electrodes thus has $U=-0.085$ eV here, and its half-filling field is lower by 0.41 MV/cm. For a single trap the value 2.90 MV/cm requires a far-field $U$ of about 0.3 eV or more. An ensemble with a spread of levels needs more: at a far-field $U$ of 0.3 eV and a Gaussian spread of 0.1 eV the half-filling gap is 35 meV instead of 17.9 meV.

For a trap near silicon, the condition $E_t-E_F=kT\ln2$ still holds under the assumptions of part (a). The field shift $kT\ln2/(ex)$ need not, because the gate voltage also moves the silicon bands relative to the Fermi level. In a classical band-bending estimate with Boltzmann statistics, for p-type silicon doped to $10^{17}$ cm$^{-3}$ and $x=1$ nm, the shift is about 0.15 MV/cm at 2.9 MV/cm in accumulation or inversion, and in depletion about 0.02 MV/cm at 0.1 MV/cm and 0.008 MV/cm at 0.3 MV/cm. At 2.9 MV/cm the silicon surface is degenerate, so Boltzmann statistics overestimate the shift. Fermi–Dirac statistics give 0.14 MV/cm, and a quantized inversion layer on (100) silicon gives about 0.12 MV/cm.

The inputs and the main calculated values are collected in the numerical output below.

## Numbers as computed

```
INPUTS (rough typical or round)
Temperature: 300 K
Metal-oxide barrier: 3.2 eV
Trap depth below oxide band: 2.8 eV
Relative permittivity: 3.9
Trap distance from metal: 1.0 nm
Oxide thickness: 12 nm
Tunnelling mass / electron mass: 0.42
HALF FILLING
kT: 25.85 meV
ln 2: 0.6931
kT ln 2: 17.92 meV
(E_t-E_F)/kT, diagonalization: 0.693147
(E_t-E_F)/kT, closed system: 0.6937
Reservoir occupation at E_t: 0.3333
Trap filling at E_F = E_t: 0.6667
kT ln 2 at 250 K: 14.93 meV
kT ln 2 at 400 K: 23.89 meV
FIELD EXAMPLE
e^2: 1.4400 eV nm
Image energy: -92.3 meV
E_t-E_F at zero field: 0.3077 eV
Field for E_t = E_F: 3.077 MV/cm
Field for half filling: 2.898 MV/cm
Field difference: 0.179 MV/cm
Filling at F_half -0.5 MV/cm: 0.126
Filling at F_half +0.5 MV/cm: 0.874
NEGLECTED EFFECTS
Second electrode image: -0.13 meV
Other traps, density: 1e+11 cm^-2
Other traps, half full: +2.13 meV
F_half if x is 1.1 nm: 2.711 MV/cm
Vibration quantum, empty: 50 meV
Vibration quantum, filled: 45 meV
Added gap per soft mode: 0.95 meV
Half-filling gap, U=+0.1 eV: 18.32 meV
Half-filling gap, U=+0.0 eV: 28.40 meV
Half-filling gap, U=-0.1 eV: 66.36 meV
Added gap at 1 T: 6.5e-05 meV
Level spread (std. dev.): 0.1 eV
Ensemble filling, mean gap kT ln 2: 0.5000
Tunnel exponent, metal to trap: 11.6
Tunnel exponent, trap to band: 75.1
Escape path length: 10.0 nm
Attempt time (rough): 1e-13 s
Relaxation barrier (rough): 0.5 eV
Elastic tunnel time: 1e-08 s
Exchange time with relaxation: 3e+00 s
Tunnel broadening: 6e-05 meV
Breakdown field (rough): 10 MV/cm
F_half / breakdown field: 0.29
```
